Dear colleague,

Take boron diffusing in $x>0$ with a reflecting surface, a dose $Q=\int_0^\infty C\,dx$ and diffusivity $D=aC^n$, $n>0$.

**Dimensions.** For a dose starting at $x=0$, the only length available is $(aQ^nt)^{1/(n+2)}$. Try $C=C_s(1-x^2/x_j^2)^{1/n}$. Stretching requires the flux $-aC^n\partial_xC=Cx\dot x_j/x_j$, so $x_j\dot x_j=2aC_s^n/n$. Dose conservation gives $C_s=Q/(Ix_j)$, hence

$$x_j^{n+2}=\frac{2(n+2)}{nI^n}\,aQ^nt,\qquad I=\frac{\sqrt\pi}{2}\frac{\Gamma(1+1/n)}{\Gamma(3/2+1/n)}.$$

For $n=1$, $I=2/3$, $x_j=(9aQt)^{1/3}$ and $C_s=3Q/(2x_j)$.

**Exponent.** Write $a=D_r/C_r^n$ and fix $D_r,C_r$. Expanding $I$ and the profile gives:

- Small $n$: $nx_j^2\simeq4D_rt\{1+n[\tfrac12+\ln(Q/(C_r\sqrt{\pi D_rt}))]\}$ and $C/C_s\simeq e^{-z^2}(1-nz^4/2)$, with $z^2=x^2/(nx_j^2)$: a Gaussian.
- Large $n$: $x_j\simeq(Q/C_r)\{1+\tfrac1n\ln[e^2D_rtC_r^2/(2Q^2)]\}$ and $C_s\simeq(Q/x_j)[1+2(1-\ln2)/n]$: a box.

The edge slope vanishes for $n<1$, is finite at $n=1$ and diverges for $n>1$; that is the crossover.

**Boron model.** Assume full ionisation, neutrality $p-n_i^2/p=C$, nondegenerate holes and diffusivity $D_ip/n_i$. Including drift in the built-in field, the flux is $-\partial_x\Phi$ with $\Phi=D_ipC/n_i$. For $C\gg n_i$, $\Phi\simeq(D_i/n_i)(C^2+n_i^2)$, so $n=1$ and $a=2D_i/n_i$. For $C\ll n_i$, $\Phi\simeq D_i(C+C^2/2n_i)$.

Let $\sigma^2=\int x^2C\,dx/Q$. Integrating by parts twice, $Q\,d\sigma^2/dt=2\int\Phi\,dx$. The remaining group is $g=D_in_i^2t/Q^2$.

*Small $g$.* The parabola has $\sigma^2=x_j^2/5$. A dose-free perturbation changes $\int C^2dx$ by $-2C_s\,\delta M/x_j^2$, where $\delta M=Q\,\delta\sigma^2$. Thus
$$\dot{\delta M}=2D_in_ix_j-\frac{\delta M}{3t},\qquad \delta M=\tfrac65D_in_ix_jt,$$
$$\sigma^2\simeq\frac{x_j^2}{5}\left[1+\tfrac13(18g)^{2/3}\right].$$
The edge layer where $C\sim n_i$ has width of order $x_jn_i/C_s$ and enters at relative order $(n_i/C_s)^3$, one order higher.

*Large $g$.* Inserting the Gaussian into the $C^2$ term gives $\sigma^2\simeq2D_it[1+1/\sqrt{2\pi g}]$.

The leading widths cross at $g=81/250$. Raising $t$, $D_i$ or $n_i$, or lowering $Q$, moves you towards the Gaussian.

**Initial width.** If the implant starts as a parabola of depth $L_0$, then $x_j^3=L_0^3+9aQt$ in the extrinsic limit. Early, $x_j\simeq L_0+3aQt/L_0^2$; late, $x_j\simeq(9aQt)^{1/3}[1+L_0^3/(27aQt)]$. The crossover is $t_0=L_0^3/(9aQ)$.

**Your drive.** Take 10¹⁵ cm⁻² at 1050 °C for 600 s, with assumed $D_i=$ 5 × 10⁻¹⁴ cm²/s, $n_i=$ 10¹⁹ cm⁻³ and $L_0=$ 100 nm.

| Model quantity | Value |
|---|---|
| $x_j$, point dose | 378 nm |
| $C_s$ | 3.97 × 10¹⁹ cm⁻³ |
| $g$ | 0.00300 |
| Correction to $\sigma^2$ from finite $n_i$ | 4.8 % |
| Correction to $x_j$ from $L_0$ | 0.62 % |
| $t_0$ | 11.1 s |
| Time at $g=81/250$ | 6.48 × 10⁴ s |
| Dose at $g=81/250$, same drive time | 9.62 × 10¹³ cm⁻² |

Your drive time lies between the two crossover times, so within this model the parabola is the starting point.